# Fitting interface-trap density, capture time and surface-potential fluctuations to conductance spectra: a program that tests the result

```python
# Result under test: the conductance spectrum of a continuum of interface traps
# under Gaussian surface-potential fluctuations,
#   Gp/omega = q D * integral phi(z) g(omega tau0 exp(s z)) dz,
#   g(x) = ln(1+x^2)/(2x),
# and the recovery of D, tau0, s from noisy synthetic spectra by least squares.
# D: trap density (1/cm^2/eV); tau0: capture time at the mean surface potential;
# s: standard deviation of surface potential in kT/q; phi: unit normal density.
# Capacitances are per area in F/cm^2; a complex capacitance C means Y = j omega C.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import expit
from scipy.stats import chi2, norm


def kernel(x):
    return np.log1p(x * x) / (2 * x)


def averaged(omega, log_tau, width, step=0.2):
    """Patch-averaged shape and its derivatives in ln tau0 and in width."""
    count = int(round(8 / step))
    z = step * np.arange(-count, count + 1)
    weight = step * norm.pdf(z)
    x = np.exp(np.log(omega)[:, None] + log_tau + width * z)
    value = kernel(x)
    slope = x / (1 + x * x) - value
    return value @ weight, slope @ weight, slope @ (weight * z)


def fit(omega, spectrum, log_tau=None, width=1.0):
    """Damped Gauss-Newton on ln(spectrum); the level ln(qD) is eliminated."""
    if log_tau is None:
        log_tau = np.log(2.3 / omega[np.argmax(spectrum)])

    def linearize(lt, w):
        shape, d_tau, d_width = averaged(omega, lt, w)
        misfit = np.log(spectrum / shape)
        jac = np.stack([d_tau, d_width], axis=1) / shape[:, None]
        return misfit.mean(), misfit - misfit.mean(), jac - jac.mean(axis=0)

    damping = 1e-3
    level, res, jac = linearize(log_tau, width)
    for _ in range(300):
        normal = jac.T @ jac
        matrix = normal + damping * np.diag(np.diag(normal))
        step = np.clip(np.linalg.solve(matrix, jac.T @ res), -1, 1)
        trial = (log_tau + step[0], min(abs(width + step[1]), 5.0))
        new = linearize(*trial)
        if new[1] @ new[1] < res @ res:
            log_tau, width = trial
            level, res, jac = new
            damping = max(damping / 10, 1e-12)
        else:
            damping *= 10
        if np.max(np.abs(step)) < 1e-9:
            break
    return np.array([level, log_tau, width]), res


def covariance(omega, log_tau, width, noise):
    shape, d_tau, d_width = averaged(omega, log_tau, width)
    jac = np.stack([np.ones_like(shape), d_tau / shape, d_width / shape], axis=1)
    return noise**2 * np.linalg.inv(jac.T @ jac)


PATCH_Z = 0.15 * np.arange(-54, 55)
PATCH_W = 0.15 * norm.pdf(PATCH_Z)


def patch_response(omega, log_tau, width, slope=0.0):
    """Complex trap capacitance / (q D) of each patch: explicit sum over levels.
    slope: d ln D / d(E/kT), energy counted upward from the valence band."""
    energy = np.arange(-100, 101) * 0.4
    hole = expit(energy)
    density = 0.4 * hole * expit(-energy) * np.exp(slope * energy)
    x = omega[:, None] * np.exp(log_tau + width * PATCH_Z)
    chi = (density / (1 + 1j * x[:, :, None] * hole)).sum(axis=2)
    return chi * np.exp(slope * width * PATCH_Z)


# --- nonlinear rate equation, periodic steady state, against the closed kernel
points, drive = 15, 0.01
theta = 2 * np.pi * np.arange(points) / points
wave = np.fft.fftfreq(points, 1 / points)
derivative = np.fft.ifft(1j * wave[:, None] * np.fft.fft(np.eye(points), axis=0),
                         axis=0).real
levels = np.arange(-50, 51) * 0.5
capture = np.exp(drive * np.cos(theta))
rate_error = 0.0
for x in (0.3, 2.0, 20.0):
    total_rate = capture[None, :] + np.exp(-levels)[:, None]
    matrix = x * derivative[None] + np.eye(points)[None] * total_rate[:, None, :]
    source = np.tile(capture[None, :, None], (len(levels), 1, 1))
    occupancy = np.linalg.solve(matrix, source)[:, :, 0]
    harmonic = 2 * (occupancy * np.exp(-1j * theta)).mean(axis=1) / drive
    chi = 0.5 * harmonic.sum()
    rate_error = max(rate_error, abs(-chi.imag / kernel(x) - 1),
                     abs(chi.real / (np.arctan(x) / x) - 1))
assert rate_error < 1e-4

# --- example parameters
q = const.e
temperature = 300.0
kT = const.k * temperature / q
D_true, tau_true, s_true = 1e11, 1e-4, 1.8
noise = 0.02
doping, n_i, t_ox = 1e16, 1e10, 10e-7
cross_section, v_thermal = 4e-16, 1e7
frequency = np.logspace(2, 5, 31)
omega = 2 * np.pi * frequency
truth = np.array([np.log(q * D_true), np.log(tau_true), s_true])

# --- trapezoidal average against adaptive quadrature
test_x = np.array([0.05, 0.5, 2.0, 20.0])
reference = np.array([quad(lambda z: kernel(x * np.exp(s_true * z)) * norm.pdf(z),
                           -10, 10, epsabs=1e-13, epsrel=1e-12, limit=300)[0]
                      for x in test_x])
quad_errors = {}
for step in (1.0, 0.5, 0.2):
    error = np.max(np.abs(averaged(test_x, 0.0, s_true, step)[0] - reference))
    bound = np.exp(-np.pi**2 / (s_true * step))
    quad_errors[step] = (error, bound)
    assert error < 1.5 * bound + 1e-11

# --- moments of the complete spectrum in ln(omega tau0)
log_x = np.arange(-40, 50, 0.1)
full = averaged(np.exp(log_x), 0.0, s_true)[0]
area = 0.1 * full.sum()
mean = 0.1 * (full * log_x).sum() / area
variance = 0.1 * (full * (log_x - mean)**2).sum() / area
assert abs(area - np.pi / 2) < 1e-8
assert abs(mean - 1) < 1e-8
assert abs(variance - (1 + np.pi**2 / 4 + s_true**2)) < 1e-7

# --- derivatives, including the diffusion law in ln(omega)
base, d_tau, d_width = averaged(test_x, 0.0, s_true)
e = 1e-3
up, down = averaged(test_x, e, s_true)[0], averaged(test_x, -e, s_true)[0]
wide, thin = (averaged(test_x, 0.0, s_true + e)[0],
              averaged(test_x, 0.0, s_true - e)[0])
assert np.allclose((up - down) / (2 * e), d_tau, atol=1e-6)
assert np.allclose((wide - thin) / (2 * e), d_width, atol=1e-6)
assert np.allclose(s_true * (up - 2 * base + down) / e**2, d_width, atol=1e-6)


# --- peak positions
def peak(width):
    if width == 0:
        shape = kernel
    else:
        def shape(x):
            return averaged(np.array([x]), 0.0, width)[0][0]
    best = minimize_scalar(lambda u: -shape(np.exp(u)), bounds=(0, 2),
                           method="bounded", options={"xatol": 1e-8})
    return np.exp(best.x), -best.fun


x_peak0, g_peak0 = peak(0)
x_peak, g_peak = peak(s_true)
assert x_peak0 < x_peak < np.e and g_peak < g_peak0

# --- synthetic spectrum by explicit levels and patches; noise-free recovery
chi_patch = patch_response(omega, truth[1], s_true)
chi_mean = chi_patch @ PATCH_W
clean = -q * D_true * chi_mean.imag
assert np.allclose(clean, q * D_true * averaged(omega, truth[1], s_true)[0],
                   rtol=1e-7)
for shift in (-2.3, 0.0, 2.3):
    for start_width in (0.3, 3.0):
        found, _ = fit(omega, clean, truth[1] + shift, start_width)
        assert np.max(np.abs(found - truth)) < 1e-5

# --- window moments
in_window = clean / (q * D_true)
log_window = np.log(omega * tau_true)
window_area = trapezoid(in_window, log_window)
window_mean = trapezoid(in_window * log_window, log_window) / window_area
window_var = trapezoid(in_window * (log_window - window_mean)**2,
                       log_window) / window_area

# --- one noisy spectrum in full
rng = np.random.default_rng(7)
noisy = clean * np.exp(noise * rng.standard_normal(len(omega)))
one_fit, one_res = fit(omega, noisy)
one_cov = covariance(omega, one_fit[1], one_fit[2], noise)
one_err = np.sqrt(np.diag(one_cov))
one_chi2 = one_res @ one_res / noise**2
one_curve = np.exp(one_fit[0]) * averaged(omega, one_fit[1], one_fit[2])[0]
narrow = minimize_scalar(
    lambda lt: np.std(np.log(noisy / kernel(omega * np.exp(lt)))),
    bounds=(truth[1] - 4, truth[1] + 4), method="bounded")
narrow_D = np.exp(np.mean(np.log(noisy / kernel(omega * np.exp(narrow.x))))) / q
peak_D = clean.max() / g_peak0 / q
assert narrow.fun > 3 * noise

# --- Monte Carlo recovery at two widths
replicas = 1000
dof = len(omega) - 3
summary = {}
for width in (s_true, 0.9):
    target = np.array([truth[0], truth[1], width])
    exact = -q * D_true * (patch_response(omega, truth[1], width) @ PATCH_W).imag
    cov = covariance(omega, truth[1], width, noise)
    deviations, chis = [], []
    for _ in range(replicas):
        data = exact * np.exp(noise * rng.standard_normal(len(omega)))
        found, res = fit(omega, data)
        deviations.append(found - target)
        chis.append(res @ res / noise**2)
    deviations = np.array(deviations)
    spread = deviations.std(axis=0, ddof=1)
    predicted = np.sqrt(np.diag(cov))
    bias = deviations.mean(axis=0) / (spread / np.sqrt(replicas))
    distance = np.einsum("ni,ij,nj->n", deviations, np.linalg.inv(cov), deviations)
    coverage = np.mean(distance < chi2.ppf(0.95, 3))
    assert np.all(np.abs(spread / predicted - 1) < 0.10)
    assert np.all(np.abs(bias) < 4)
    assert abs(coverage - 0.95) < 0.03
    assert abs(np.mean(chis) - dof) < 1.0
    summary[width] = (predicted, spread, bias, coverage, np.mean(chis), cov)

# --- neglected effects
eps_si = 11.7 * const.epsilon_0 / 100
eps_ox = 3.9 * const.epsilon_0 / 100
C_ox = eps_ox / t_ox
psi_mean = kT * np.log(tau_true * cross_section * v_thermal * doping)


def silicon_charge(u):
    return np.sign(u) * np.sqrt(2 * q * eps_si * doping * kT * (u + np.expm1(-u)))


def silicon_capacitance(u):
    flat_band = np.sqrt(q * eps_si * doping / kT)
    return flat_band * np.abs(np.expm1(-u)) / np.sqrt(2 * (u + np.expm1(-u)))


u_mean = psi_mean / kT
C_D = silicon_capacitance(u_mean)
difference = (silicon_charge(u_mean + e) - silicon_charge(u_mean - e)) / (2 * e * kT)
assert abs(difference / C_D - 1) < 1e-5


def extract(C_total, C_ox_used):
    """Gp/omega from the measured complex capacitance."""
    G, C = -omega * C_total.imag, C_total.real
    result = omega * G * C_ox_used**2 / (G**2 + omega**2 * (C_ox_used - C)**2)
    direct = -(1 / (1 / C_total - 1 / C_ox_used)).imag
    assert np.allclose(result, direct, rtol=1e-8)
    return result


def shifts(spectrum):
    found, _ = fit(omega, spectrum)
    change = found - truth
    return 100 * np.expm1(change[0]), 100 * np.expm1(change[1]), change[2]


def patch_network(C_silicon):
    C_patch = q * D_true * chi_patch + C_silicon
    return (1 / (1 / C_ox + 1 / C_patch)) @ PATCH_W


lumped = 1 / (1 / C_ox + 1 / (q * D_true * chi_mean + C_D))
assert np.allclose(extract(lumped, C_ox), clean, rtol=1e-8)
C_D_patches = silicon_capacitance(u_mean + s_true * PATCH_Z)
resistance = 0.01
slope = -np.log(2) * kT / 0.2
sloped = -q * D_true * (patch_response(omega, truth[1], s_true, slope)
                        @ PATCH_W).imag
effects = {
    "own oxide per patch": shifts(extract(patch_network(C_D_patches), C_ox)),
    "same, constant C_D": shifts(extract(patch_network(C_D), C_ox)),
    "D doubles over 0.2 eV towards valence band": shifts(sloped),
    "series R 0.01 ohm cm2": shifts(
        extract(1 / (1 / lumped + 1j * omega * resistance), C_ox)),
    "C_ox taken 1% high": shifts(extract(lumped, 1.01 * C_ox)),
}
assert effects["own oxide per patch"][1] > 0
assert (abs(effects["same, constant C_D"][1])
        < 0.5 * abs(effects["own oxide per patch"][1]))
assert effects["D doubles over 0.2 eV towards valence band"][1] < 0
# an exponential density between patches acts as a shift of tau0
tilted = np.array([quad(lambda z: np.exp(slope * s_true * z) * norm.pdf(z)
                        * kernel(x * np.exp(s_true * z)), -10, 10,
                        epsabs=1e-12, limit=300)[0] for x in test_x])
shifted = averaged(test_x, slope * s_true**2, s_true)[0]
assert np.allclose(tilted, np.exp((slope * s_true)**2 / 2) * shifted, rtol=1e-8)

fermi = kT * np.log(doping / n_i)
minority = (n_i / doping)**2 * np.exp(2 * u_mean)
past_midgap = norm.sf((fermi - psi_mean) / (s_true * kT))
oxide_field = silicon_charge(u_mean) / eps_ox / 1e6
loss_step = noise * np.min(-lumped.imag / lumped.real)

# --- output
print(f"T {temperature:.0f} K, kT/q {1e3*kT:.2f} mV, N_A {doping:.0e} cm^-3, "
      f"oxide {t_ox*1e7:.0f} nm")
print(f"true D {D_true:.1e} /cm2/eV, tau0 {tau_true*1e6:.0f} us, s {s_true} "
      f"= {1e3*s_true*kT:.1f} mV, noise {100*noise:.0f}%")
print(f"cross section {cross_section:.0e} cm2, thermal speed {v_thermal:.0e} cm/s, "
      f"n_i {n_i:.0e} cm^-3")
print(f"mean surface potential {psi_mean:.4f} V; qD {q*D_true*1e9:.3f} nF/cm2")
print(f"C_ox {C_ox*1e9:.1f} nF/cm2, C_D {C_D*1e9:.1f} nF/cm2")
print(f"rate equation vs kernel, largest relative error {rate_error:.1e}")
for step, (error, bound) in quad_errors.items():
    print(f"average, step {step}: error {error:.1e}, exp(-pi^2/(s step)) {bound:.1e}")
print(f"full spectrum: area/qD {area:.6f}, mean {mean:.6f}, variance {variance:.6f}")
print(f"window only: area/qD {window_area:.4f}, mean {window_mean:.4f}, "
      f"variance {window_var:.4f}")
print(f"peak s=0: omega tau0 {x_peak0:.4f}, height/qD {g_peak0:.4f}, "
      f"inverse {1/g_peak0:.4f}")
print(f"peak s={s_true}: omega tau0 {x_peak:.4f}, height/qD {g_peak:.4f}")
print("f (Hz), Gp/omega clean, noisy, fitted (nF/cm2):")
for i in range(0, 31, 5):
    print(f"  {frequency[i]:9.1f} {clean[i]*1e9:.4f} {noisy[i]*1e9:.4f} "
          f"{one_curve[i]*1e9:.4f}")
print(f"fit D {np.exp(one_fit[0])/q:.4e} /cm2/eV +- {100*one_err[0]:.2f}%")
print(f"fit tau0 {np.exp(one_fit[1])*1e6:.2f} us +- {100*one_err[1]:.2f}%")
print(f"fit s {one_fit[2]:.4f} +- {one_err[2]:.4f} = {1e3*one_fit[2]*kT:.2f} mV")
print(f"chi-square {one_chi2:.1f} for {dof} degrees of freedom")
print(f"peak reading with s=0: D {peak_D:.3e} /cm2/eV")
print(f"fit with s=0: D {narrow_D:.3e} /cm2/eV, tau0 {np.exp(narrow.x)*1e6:.1f} us, "
      f"rms misfit {100*narrow.fun:.1f}%")
for width, (pred, spread, bias, cover, chi_mean_mc, cov) in summary.items():
    print(f"{replicas} spectra, s={width}: errors in ln D, ln tau0, s")
    print("  predicted " + " ".join(f"{v:.5f}" for v in pred)
          + "; found " + " ".join(f"{v:.5f}" for v in spread))
    print("  bias/standard error " + " ".join(f"{v:.2f}" for v in bias)
          + f"; 95% region holds {100*cover:.1f}%; mean chi2 {chi_mean_mc:.2f}")
    print(f"  correlation of ln D with s {cov[0,2]/pred[0]/pred[2]:.3f}, "
          f"of ln tau0 with s {cov[1,2]/pred[1]/pred[2]:.3f}")
for width in (0.3, 3.0):
    error = np.sqrt(covariance(omega, truth[1], width, noise)[2, 2])
    print(f"predicted error of s at s={width}: {error:.4f}")
print("neglected effect: shift of D (%), tau0 (%), s (kT/q)")
for name, (dD, dt, ds) in effects.items():
    print(f"  {name}: {dD:+.2f} {dt:+.2f} {ds:+.4f}")
print(f"slope a {slope:.4f} per kT; exp(a s^2)-1 = "
      f"{100*np.expm1(slope*s_true**2):.1f}%")
print(f"minority/majority density at mean {minority:.1e}; "
      f"patches past midgap {100*past_midgap:.2f}%")
print(f"oxide field from silicon charge alone {oxide_field:.3f} MV/cm; loss-factor noise at worst point "
      f"{loss_step:.1e}")
print("all good")
```

Printed output:

```
T 300 K, kT/q 25.85 mV, N_A 1e+16 cm^-3, oxide 10 nm
true D 1.0e+11 /cm2/eV, tau0 100 us, s 1.8 = 46.5 mV, noise 2%
cross section 4e-16 cm2, thermal speed 1e+07 cm/s, n_i 1e+10 cm^-3
mean surface potential 0.2144 V; qD 16.022 nF/cm2
C_ox 345.3 nF/cm2, C_D 66.3 nF/cm2
rate equation vs kernel, largest relative error 1.1e-05
average, step 1.0: error 2.5e-03, exp(-pi^2/(s step)) 4.2e-03
average, step 0.5: error 5.0e-06, exp(-pi^2/(s step)) 1.7e-05
average, step 0.2: error 1.1e-13, exp(-pi^2/(s step)) 1.2e-12
full spectrum: area/qD 1.570796, mean 1.000000, variance 6.707401
window only: area/qD 1.2927, mean 0.8009, variance 3.0169
peak s=0: omega tau0 1.9803, height/qD 0.4024, inverse 2.4853
peak s=1.8: omega tau0 2.3946, height/qD 0.2520
f (Hz), Gp/omega clean, noisy, fitted (nF/cm2):
      100.0 1.2807 1.2807 1.2804
      316.2 2.3478 2.3017 2.3402
     1000.0 3.4521 3.4861 3.4304
     3162.3 4.0253 4.0817 3.9879
    10000.0 3.7298 3.5949 3.6848
    31622.8 2.7847 2.7743 2.7444
   100000.0 1.7165 1.6648 1.6883
fit D 9.9050e+10 /cm2/eV +- 0.39%
fit tau0 101.47 us +- 1.08%
fit s 1.8008 +- 0.0178 = 46.55 mV
chi-square 19.5 for 28 degrees of freedom
peak reading with s=0: D 6.262e+10 /cm2/eV
fit with s=0: D 1.044e+11 /cm2/eV, tau0 125.8 us, rms misfit 38.8%
1000 spectra, s=1.8: errors in ln D, ln tau0, s
  predicted 0.00390 0.01086 0.01775; found 0.00403 0.01036 0.01811
  bias/standard error -0.21 -0.50 0.51; 95% region holds 94.3%; mean chi2 27.71
  correlation of ln D with s 0.370, of ln tau0 with s -0.244
1000 spectra, s=0.9: errors in ln D, ln tau0, s
  predicted 0.00373 0.00673 0.01236; found 0.00394 0.00697 0.01238
  bias/standard error -0.60 -0.60 1.53; 95% region holds 93.7%; mean chi2 27.76
  correlation of ln D with s -0.232, of ln tau0 with s -0.337
predicted error of s at s=0.3: 0.0266
predicted error of s at s=3.0: 0.0439
neglected effect: shift of D (%), tau0 (%), s (kT/q)
  own oxide per patch: +0.03 +10.09 -0.0162
  same, constant C_D: -0.05 +2.32 -0.0033
  D doubles over 0.2 eV towards valence band: +2.27 -34.43 +0.0342
  series R 0.01 ohm cm2: +0.32 -0.92 +0.0106
  C_ox taken 1% high: -0.42 -0.08 +0.0001
slope a -0.0896 per kT; exp(a s^2)-1 = -25.2%
minority/majority density at mean 1.6e-05; patches past midgap 0.11%
oxide field from silicon charge alone 0.072 MV/cm; loss-factor noise at worst point 2.5e-04
all good
```
